**Positive thermopower from electrons: test of the −3/2 threshold**

For a degenerate three-dimensional parabolic band, the leading-order diffusion thermopower is $S=-(\pi^2/3)(k_B/e)(k_BT/\mu)(3/2+r)$. Here $\mu$ is the chemical potential measured from the band edge, $\tau$ the relaxation time, and $r=d\ln\tau/d\ln E$ at $\mu$. The program asserts the sign change at $r=-3/2$ by integrating power laws on both sides of the threshold. It compares the film's thermopower with a sum over a three-dimensional grid of wave vectors and with a zero-current solution for a 1 K temperature difference. It also tests the resonance by matrix diagonalization, the dopant rate by angular quadrature, and the Hall coefficient by following electron orbits. For the model film with hypothetical resonant defects, the output shows $S=+14.6$ μV/K at 300 K together with a negative Hall coefficient. At 600 K the full integral gives −21.0 μV/K while the leading-order formula gives +41.0 μV/K, which shows where the local slope no longer decides the sign.

## Program and output

```python
"""
Result under test: for electrons in a degenerate 3D parabolic band,
S = -(pi^2/3)(kB/e)(kB T/mu)(3/2 + r), r = d ln(tau)/d ln(E) at mu,
to leading order in T, so the diffusion thermopower is positive when r < -3/2,
provided kB T is small against mu and against the energy range over which
the spectral conductivity changes.
E: energy above the band edge (eV); mu: chemical potential (eV);
tau: relaxation time (s); T: temperature (K); S: thermopower (uV/K).
Example: degenerate indium-based oxide film (rough typical values) with a
hypothetical resonant defect level above the Fermi energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit

Q, HBAR = const.e, const.hbar
KB_EV = const.k / const.e
DENSITY = 3.0e26          # band electrons, 1/m^3
MASS_RATIO = 0.35
MASS = MASS_RATIO * const.m_e
EPS_R = 9.0
EPS = EPS_R * const.epsilon_0
CENTRES = 1.5e26          # resonant centres, 1/m^3
E_RES = 0.58              # resonance energy, eV
HALF_WIDTH = 0.07         # resonance half width, eV
THICKNESS = 50e-9         # film thickness, m
ALPHA = 0.3               # rough nonparabolicity, 1/eV
T_ROOM = 300.0

K_F = (3 * np.pi**2 * DENSITY) ** (1 / 3)
E_F = (HBAR * K_F) ** 2 / (2 * MASS) / Q
SCREEN_SQ = 3 * DENSITY * Q / (2 * EPS * E_F)   # Thomas-Fermi, 1/m^2


def wave_number(energy):
    return np.sqrt(2 * MASS * energy * Q) / HBAR


def screening_bracket(b):
    # the series avoids cancellation at small b
    return np.where(b < 1e-3, b**2 / 2 - 2 * b**3 / 3,
                    np.log1p(b) - b / (1 + b))


def dopant_rate(energy):
    k = wave_number(energy)
    b = 4 * k**2 / SCREEN_SQ
    prefactor = DENSITY * MASS * Q**4 / (8 * np.pi * HBAR**3 * EPS**2 * k**3)
    return prefactor * screening_bracket(b)


def resonant_rate(energy, centres=CENTRES, e_res=E_RES, width_power=0.0):
    k = wave_number(energy)
    width = HALF_WIDTH * (energy / e_res) ** width_power
    sin_sq = width**2 / ((energy - e_res) ** 2 + width**2)
    return centres * (HBAR * k / MASS) * 4 * np.pi / k**2 * sin_sq


def film_tau(energy, extra=0.0, **resonance):
    phonon_like = extra * np.sqrt(energy / E_F)
    return 1 / (dopant_rate(energy) + resonant_rate(energy, **resonance)
                + phonon_like)


def spectral_sigma(energy, tau):
    return Q**2 * wave_number(energy) ** 3 * tau / (3 * np.pi**2 * MASS)


def film_sigma(energy, **options):
    return spectral_sigma(energy, film_tau(energy, **options))


def energy_grid(mu, temperature, points=40000):
    u = (np.arange(points) + 0.5) / points
    top = mu + 40 * KB_EV * temperature
    return top * u**4, 4 * top * u**3 / points


def thermal_window(energy, mu, temperature):
    kt = KB_EV * temperature
    return 1 / (4 * kt * np.cosh((energy - mu) / (2 * kt)) ** 2)


def transport(sigma_function, mu, temperature):
    """Return conductivity, mean E-mu (eV), S (uV/K), share below mu."""
    energy, step = energy_grid(mu, temperature)
    weight = sigma_function(energy) * thermal_window(energy, mu, temperature)
    weight = weight * step
    total = weight.sum()
    mean = (weight * (energy - mu)).sum() / total
    return total, mean, -mean / temperature * 1e6, weight[energy < mu].sum() / total


def chemical_potential(temperature):
    def excess(mu):
        energy, step = energy_grid(mu, temperature)
        states = wave_number(energy) ** 3 / (3 * np.pi**2)
        window = thermal_window(energy, mu, temperature)
        return (states * window * step).sum() / DENSITY - 1
    return brentq(excess, 0.5 * E_F, 1.2 * E_F)


def dopant_slope(energy):
    b = 4 * wave_number(energy) ** 2 / SCREEN_SQ
    return 1.5 - b**2 / (1 + b) ** 2 / screening_bracket(b)


def resonant_slope(energy):
    shift = energy - E_RES
    return 0.5 + 2 * energy * shift / (shift**2 + HALF_WIDTH**2)


def film_slope(energy):
    dopant, resonant = dopant_rate(energy), resonant_rate(energy)
    return ((dopant * dopant_slope(energy) + resonant * resonant_slope(energy))
            / (dopant + resonant))


def mott(slope, mu, temperature):
    return (-np.pi**2 / 3 * KB_EV * 1e6 * KB_EV * temperature / mu
            * (1.5 + slope))


# Power laws on both sides of the threshold, full integral against expansion
test_t = 0.02 / KB_EV
for r in (-2.0, -1.6, -1.4, -0.5, 0.0, 1.5):
    full = transport(lambda e: e ** (1.5 + r), 1.0, test_t)[2]
    assert np.isclose(full, mott(r, 1.0, test_t), rtol=0.02)
    assert (full > 0) == (r < -1.5)
assert abs(transport(lambda e: e**0.0, 1.0, test_t)[2]) < 1e-5


# A global power law with r = -3 diverges at the band edge
def cut_integral(cutoff):
    log_x = np.linspace(np.log(cutoff), np.log(60.0), 60001)
    x = np.exp(log_x)
    y = x ** (-1.5) / (4 * np.cosh((x - 20) / 2) ** 2) * x
    return np.sum((y[1:] + y[:-1]) / 2) * (log_x[1] - log_x[0])


assert np.isclose(cut_integral(1e-6), cut_integral(1e-4), rtol=0.01)
assert cut_integral(1e-30) > 1e3 * cut_integral(1e-6)

# Dopant rate: golden rule with angular quadrature
for energy in (0.2, E_F, 0.7):
    k = wave_number(energy)
    angular = quad(lambda c: (1 - c) / (2 * (k**2 / SCREEN_SQ) * (1 - c) + 1) ** 2,
                   -1, 1)[0] / SCREEN_SQ**2
    states = MASS * k / (2 * np.pi**2 * HBAR**2)
    golden = (DENSITY * 2 * np.pi / HBAR * states * 0.5
              * (Q**2 / EPS) ** 2 * angular)
    assert np.isclose(golden, dopant_rate(energy), rtol=1e-6)

# Resonance: diagonalize one level coupled to a discrete flat band
# (energies in half widths; finite band width limits agreement to about 1%)
spacing, side = 0.1, 600
band = spacing * np.arange(-side, side + 1)
matrix = np.diag(np.append(band, 0.0))
matrix[-1, :-1] = matrix[:-1, -1] = np.sqrt(spacing / np.pi)
levels, vectors = np.linalg.eigh(matrix)
near = np.abs(levels) < 4
assert np.allclose(np.sin(np.pi * levels[near] / spacing) ** 2,
                   1 / (1 + levels[near] ** 2), atol=0.01)
level_weight = vectors[-1] ** 2
filled = np.cumsum(level_weight) - level_weight / 2
fermi_offset = (E_F - E_RES) / HALF_WIDTH
phase_shift = np.arctan2(HALF_WIDTH, E_RES - E_F)
assert abs(np.interp(fermi_offset, levels, filled) - phase_shift / np.pi) < 0.01

# Chemical potential and slope of the combined relaxation time
mu = chemical_potential(T_ROOM)
kt = KB_EV * T_ROOM
assert np.isclose(mu, E_F * (1 - np.pi**2 / 12 * (kt / E_F) ** 2), rtol=1e-3)
h = 1e-4
numeric_slope = (np.log(film_tau(E_F * (1 + h)) / film_tau(E_F * (1 - h)))
                 / np.log((1 + h) / (1 - h)))
assert np.isclose(numeric_slope, film_slope(E_F), rtol=1e-5)
assert film_slope(E_F) < -1.5

sigma, mean_energy, seebeck, share_below = transport(film_sigma, mu, T_ROOM)
assert seebeck > 0 and mean_energy < 0
assert np.isclose(transport(film_sigma, E_F, 20.0)[2],
                  mott(film_slope(E_F), E_F, 20.0), rtol=0.02)

# Sum over a 3D grid of wave vectors (one octant, units of k_F)
points = 90
axis = (np.arange(points) + 0.5) * 1.5 / points
kx, ky, kz = np.meshgrid(axis, axis, axis, indexing="ij")
grid_e = E_F * (kx**2 + ky**2 + kz**2)
grid_w = kx**2 * film_tau(grid_e) * thermal_window(grid_e, mu, T_ROOM)
grid_s = -(grid_w * (grid_e - mu)).sum() / grid_w.sum() / T_ROOM * 1e6
assert np.isclose(grid_s, seebeck, rtol=2e-3)

# Zero current with a finite temperature difference of 1 K
energy, step = energy_grid(mu, T_ROOM)
sigma_e = film_sigma(energy)


def electron_flow(potential_difference):
    hot = expit(-(energy - mu - potential_difference / 2)
                / (KB_EV * (T_ROOM + 0.5)))
    cold = expit(-(energy - mu + potential_difference / 2)
                 / (KB_EV * (T_ROOM - 0.5)))
    return (sigma_e * (hot - cold) * step).sum() / sigma


balance = brentq(electron_flow, -1e-3, 1e-3, xtol=1e-13)
assert np.isclose(balance * 1e6, seebeck, rtol=2e-3)
assert electron_flow(0.0) < 0      # net electron diffusion from cold to hot

# Hall coefficient from electron orbits in 1 T
field = 1.0
tau_e = film_tau(energy)
turn = Q * field / MASS * tau_e
nodes, node_weights = np.polynomial.laguerre.laggauss(16)
along, across = np.zeros_like(energy), np.zeros_like(energy)
phases = 2 * np.pi * np.arange(8) / 8
for phase in phases:
    for node, node_weight in zip(nodes, node_weights):
        factor = 2 * np.cos(phase) * node_weight / len(phases)
        along += factor * np.cos(phase - turn * node)
        across += factor * np.sin(phase - turn * node)
window = thermal_window(energy, mu, T_ROOM) * step
s_xx = (sigma_e * along * window).sum()
s_xy = (sigma_e * across * window).sum()
hall = s_xy / ((s_xx**2 + s_xy**2) * field)
cube = wave_number(energy) ** 3 * window
tau_mean = (cube * tau_e).sum() / cube.sum()
tau_sq_mean = (cube * tau_e**2).sum() / cube.sum()
hall_factor = tau_sq_mean / tau_mean**2
assert np.isclose(hall, -hall_factor / (DENSITY * Q), rtol=1e-3)
assert hall < 0 < seebeck

# Contrast cases and sizes of neglected effects
dopants_only = transport(lambda e: film_sigma(e, centres=0.0), mu, T_ROOM)[2]
e_mirror = 2 * E_F - E_RES
below = transport(lambda e: film_sigma(e, e_res=e_mirror), mu, T_ROOM)[2]
assert dopants_only < 0 and below < 0
critical_centres = brentq(
    lambda n: transport(lambda e: film_sigma(e, centres=n), mu, T_ROOM)[2],
    1e22, CENTRES)
critical_rate = brentq(
    lambda g: transport(lambda e: film_sigma(e, extra=g), mu, T_ROOM)[2],
    0.0, 1e17)
critical_mobility = Q / (MASS * critical_rate) * 1e4
s_width = transport(lambda e: film_sigma(e, width_power=0.5), mu, T_ROOM)[2]
s_kane = transport(lambda e: film_sigma(e) * (1 + ALPHA * e) ** 1.5
                   / (1 + 2 * ALPHA * e), mu, T_ROOM)[2]
held = CENTRES * 2 * phase_shift / np.pi
v_f = HBAR * K_F / MASS
tau_f = float(film_tau(E_F))
k_res = wave_number(E_RES)
kl_res = k_res * HBAR * k_res / MASS * film_tau(E_RES)
rate_d, rate_r = float(dopant_rate(E_F)), float(resonant_rate(E_F))

print(f"Band electron density: {DENSITY*1e-6:.2e} cm^-3")
print(f"Effective mass: {MASS_RATIO:.2f} m0; relative permittivity: {EPS_R:.1f}")
print(f"Resonant centre density: {CENTRES*1e-6:.2e} cm^-3")
print(f"Resonance energy: {E_RES:.3f} eV; half width: {HALF_WIDTH:.3f} eV")
print(f"Fermi wave number: {K_F*1e-9:.3f} nm^-1")
print(f"Fermi energy: {E_F:.4f} eV")
print(f"Chemical potential at 300 K: {mu:.4f} eV; kT: {kt:.5f} eV")
print(f"Fermi velocity: {v_f:.3e} m/s")
print(f"Screening length: {1e9/np.sqrt(SCREEN_SQ):.3f} nm")
print(f"Dopant rate at E_F: {rate_d:.3e} s^-1")
print(f"Resonant rate at E_F: {rate_r:.3e} s^-1")
print(f"Resonant share of rate at E_F: {rate_r/(rate_d+rate_r):.3f}")
print(f"Relaxation time at E_F: {tau_f*1e15:.2f} fs")
print(f"Slope r, dopants at E_F: {dopant_slope(E_F):.3f}")
print(f"Slope r, resonance at E_F: {resonant_slope(E_F):.3f}")
print(f"Slope r, total at E_F: {film_slope(E_F):.3f}")
print(f"Sum 3/2 + r at E_F: {1.5+film_slope(E_F):.3f}")
print(f"Conductivity at 300 K: {sigma/100:.1f} S/cm")
print(f"Drift mobility at 300 K: {sigma/(DENSITY*Q)*1e4:.2f} cm2/Vs")
print(f"Mean E-mu of conduction at 300 K: {mean_energy*1e3:.3f} meV")
print(f"Share of conductivity from below mu: {share_below:.3f}")
for temperature in (100.0, 200.0, 300.0, 400.0, 600.0):
    mu_t = chemical_potential(temperature)
    full = transport(film_sigma, mu_t, temperature)[2]
    simple = mott(film_slope(mu_t), mu_t, temperature)
    print(f"S at {temperature:.0f} K: full {full:+.2f}, Mott {simple:+.2f} uV/K")
print(f"S from 3D k grid at 300 K: {grid_s:+.2f} uV/K")
print(f"S from zero current, 1 K difference: {balance*1e6:+.2f} uV/K")
print(f"Hall coefficient at 1 T, 300 K: {hall*1e6:.5f} cm^3/C")
print(f"Hall factor: {hall_factor:.4f}")
print(f"S with dopants only, 300 K: {dopants_only:+.2f} uV/K")
print(f"S with resonance at {e_mirror:.3f} eV, 300 K: {below:+.2f} uV/K")
for r in (-0.5, 0.0, 1.5, -2.0):
    value = transport(lambda e: e ** (1.5 + r), mu, T_ROOM)[2]
    print(f"S for pure power r = {r:+.1f}, 300 K: {value:+.2f} uV/K")
print(f"Centre density for S = 0, 300 K: {critical_centres*1e-6:.2e} cm^-3")
print(f"Phonon-like mobility limit for S = 0: {critical_mobility:.1f} cm2/Vs")
print(f"S with width growing as sqrt(E): {s_width:+.2f} uV/K")
print(f"S with nonparabolicity {ALPHA:.1f} /eV, same mu, tau: {s_kane:+.2f} uV/K")
print(f"Electrons held by resonance (overestimate, ignores band edge): {held*1e-6:.2e} cm^-3")
print(f"Held electrons / band electrons (same overestimate): {held/DENSITY:.3f}")
print(f"k times mean free path at E_F: {K_F*v_f*tau_f:.2f}")
print(f"k times mean free path at resonance: {kl_res:.2f}")
print(f"Centres per k_F^3: {CENTRES/K_F**3:.4f}")
print(f"Film thickness: {THICKNESS*1e9:.0f} nm")
print(f"Subband spacing at E_F: {HBAR*v_f*np.pi/THICKNESS/Q*1e3:.1f} meV")
print(f"Lifetime broadening hbar/tau at E_F: {HBAR/tau_f/Q*1e3:.1f} meV")
print("all assertions hold")
```

Printed output:

```
Band electron density: 3.00e+20 cm^-3
Effective mass: 0.35 m0; relative permittivity: 9.0
Resonant centre density: 1.50e+20 cm^-3
Resonance energy: 0.580 eV; half width: 0.070 eV
Fermi wave number: 2.071 nm^-1
Fermi energy: 0.4669 eV
Chemical potential at 300 K: 0.4657 eV; kT: 0.02585 eV
Fermi velocity: 6.850e+05 m/s
Screening length: 0.718 nm
Dopant rate at E_F: 5.266e+13 s^-1
Resonant rate at E_F: 8.337e+13 s^-1
Resonant share of rate at E_F: 0.613
Relaxation time at E_F: 7.35 fs
Slope r, dopants at E_F: 0.919
Slope r, resonance at E_F: -5.469
Slope r, total at E_F: -2.996
Sum 3/2 + r at E_F: -1.496
Conductivity at 300 K: 1683.0 S/cm
Drift mobility at 300 K: 35.01 cm2/Vs
Mean E-mu of conduction at 300 K: -4.391 meV
Share of conductivity from below mu: 0.546
S at 100 K: full +7.60, Mott +7.80 uV/K
S at 200 K: full +13.38, Mott +15.44 uV/K
S at 300 K: full +14.64, Mott +22.75 uV/K
S at 400 K: full +9.34, Mott +29.57 uV/K
S at 600 K: full -20.97, Mott +41.04 uV/K
S from 3D k grid at 300 K: +14.64 uV/K
S from zero current, 1 K difference: +14.64 uV/K
Hall coefficient at 1 T, 300 K: -0.02219 cm^3/C
Hall factor: 1.0666
S with dopants only, 300 K: -37.62 uV/K
S with resonance at 0.354 eV, 300 K: -80.43 uV/K
S for pure power r = -0.5, 300 K: -15.74 uV/K
S for pure power r = +0.0, 300 K: -23.47 uV/K
S for pure power r = +1.5, 300 K: -46.47 uV/K
S for pure power r = -2.0, 300 K: +8.07 uV/K
Centre density for S = 0, 300 K: 6.77e+19 cm^-3
Phonon-like mobility limit for S = 0: 30.9 cm2/Vs
S with width growing as sqrt(E): +18.91 uV/K
S with nonparabolicity 0.3 /eV, same mu, tau: +15.13 uV/K
Electrons held by resonance (overestimate, ignores band edge): 5.29e+19 cm^-3
Held electrons / band electrons (same overestimate): 0.176
k times mean free path at E_F: 10.43
k times mean free path at resonance: 5.63
Centres per k_F^3: 0.0169
Film thickness: 50 nm
Subband spacing at E_F: 28.3 meV
Lifetime broadening hbar/tau at E_F: 89.5 meV
all assertions hold
```
